## The Δ gauge in the harmonic limit: a core with one coordinate

### Definition and conventions

Two treatments of the same crystal, one with a relaxed core and one with a frozen core, give two curves $E_1(V)$ and $E_2(V)$ of static energy per atom against volume per atom. Curve $i$ has its minimum at $V_i$ and is shifted so that $E_i(V_i)=0$. Its curvature there is $k_i=E_i''(V_i)>0$, and its bulk modulus is $B_i=k_iV_i$. The pressure is $P=-dE/dV$. We define the central values

$$
V_0=\frac{V_1+V_2}{2},\qquad k=\frac{k_1+k_2}{2},\qquad B=kV_0,
$$

and the differences $\delta V=V_2-V_1$, $\delta k=k_2-k_1$ and $\delta B=B_2-B_1$. The mean of $B_1$ and $B_2$ is $B+\delta k\,\delta V/4$, so it agrees with $B$ to first order in the differences.

The Δ gauge is the root-mean-square difference of the curves over a window of relative half-width $h$, with $0<h<1$, centred on $V_0$:

$$
\Delta^2=\frac{1}{2hV_0}\int_{V_0(1-h)}^{V_0(1+h)}\left[E_2(V)-E_1(V)\right]^2dV. \tag{1}
$$

With this choice of centre, Δ is unchanged when the curves are exchanged. The relative errors are $v=\delta V/V_0$ and $b=\delta B/B$. The identity $k_2V_2-k_1V_1=V_0\,\delta k+k\,\delta V$ relates them to the curvature error:

$$
\frac{\delta k}{k}=b-v. \tag{2}
$$

The general statement to be derived is that, for small errors and a narrow window, a volume error and a modulus error enter Δ through the two terms of

$$
\Delta_{\mathrm{lead}}^2=\frac{h^2}{3}\,(B\,\delta V)^2+\frac{h^4}{20}\,(V_0\,\delta B)^2. \tag{3}
$$

We first solve a model in which each of these terms can be isolated with no expansion, and then compare it with anharmonic curves.

### The model

The gauge needs a volume, and freezing needs a coordinate to freeze, so the model has two coordinates. The second is an amplitude $q$ that measures the change of the core from its relaxed state at a reference volume $V_r$. We assume the quadratic energy

$$
E(V,q)=\frac{k_1}{2}(V-V_1)^2+\frac{K}{2}\left[q-\lambda(V-V_r)\right]^2. \tag{4}
$$

Here $K>0$ is the stiffness of the core, and $\lambda\neq0$ is the rate at which its preferred state follows the volume.

Relaxing the core gives $q=\lambda(V-V_r)$. The second term then vanishes, and $E_1=k_1(V-V_1)^2/2$.

Freezing the core at $q=0$ adds $\kappa(V-V_r)^2/2$, with $\kappa=K\lambda^2$. This error is of second order in the suppressed relaxation. It leaves the energy and the pressure at $V_r$ unchanged, but it raises the curvature. Completing the square gives

$$
E(V,0)=\frac{k_2}{2}(V-V_2)^2+\frac{k_1\kappa}{2k_2}(V_r-V_1)^2,
\qquad k_2=k_1+\kappa,\qquad V_2=\frac{k_1V_1+\kappa V_r}{k_2}. \tag{5}
$$

The convention that each curve is zero at its own minimum removes the constant, so $E_2=k_2(V-V_2)^2/2$.

Equation (5) shows that $\delta k=\kappa$ and $\delta B=k_2V_2-k_1V_1=\kappa V_r$. Introduce the strength $\varepsilon=\kappa/k$ of the frozen-core error and the reference ratio $r=V_r/V_0$. With Eq. (2),

$$
b=\varepsilon r,\qquad v=\varepsilon\,(r-1). \tag{6}
$$

The frozen core thus acts as a spring anchored at $V_r$: it stiffens the crystal and pulls the minimum towards the reference volume. The four quantities $V_0$, $B$, $\varepsilon$ and $r$ fix both curves and serve as the parameters from here on.

### Solution in closed form

In the strain variable $x=V/V_0-1$ the window is $-h\le x\le h$, and the curves are

$$
E_{1,2}=\frac{BV_0}{2}\left(1\mp\frac{\varepsilon}{2}\right)\left(x\pm\frac{v}{2}\right)^2,
$$

with the upper signs for curve 1. Subtracting, and using $\varepsilon=b-v$, we find

$$
\frac{E_2-E_1}{BV_0}=-v\,x+\frac{b-v}{2}\left(x^2+\frac{v^2}{4}\right). \tag{7}
$$

The displacement of the minimum produces the odd part of the difference, and the change of curvature produces the even part. Their product averages to zero over the symmetric window. The remaining averages are $\langle x^2\rangle=h^2/3$ and $\langle x^4\rangle=h^4/5$, which give

$$
\left(\frac{\Delta}{BV_0}\right)^2=\frac{v^2h^2}{3}+(b-v)^2\left(\frac{h^4}{20}+\frac{v^2h^2}{24}+\frac{v^4}{64}\right). \tag{8}
$$

No expansion in $v$, $b$ or $h$ has been made. The steps used nothing but the parabolic form, so Eq. (8) holds for any two parabolas, with either sign of $b-v$.

Two cases isolate the terms of Eq. (3):

$$
\Delta=\frac{h}{\sqrt3}\,B\,|\delta V|\quad(\delta k=0),
\qquad
\Delta=\frac{h^2}{\sqrt{20}}\,V_0\,|\delta B|\quad(\delta V=0). \tag{9}
$$

The first is a rigid displacement of the parabola. In the model it is the limit $\varepsilon\to0$ at fixed $\varepsilon(r-1)$, in which the frozen core adds a constant pressure. The second is a change of stiffness about a common minimum, which the model gives for $r=1$. The volume error carries one power of $h$ because its energy difference is linear in the strain. The modulus error carries two because its energy difference is quadratic.

### Small errors

The last two terms of Eq. (8) are of fourth and sixth order in the errors. For $v\ne0$ their sum, divided by the first term, is

$$
\rho=(b-v)^2\left(\frac18+\frac{3v^2}{64h^2}\right),
$$

and for $v=0$ they vanish. They can therefore be dropped when $|b-v|\ll1$ and $|v|\le h$, leaving

$$
\Delta_{\mathrm{lin}}^2=\frac{h^2}{3}\,(B\,\delta V)^2+\frac{h^4}{20}\,(V_0\,\delta B-B\,\delta V)^2. \tag{10}
$$

The second term contains the curvature error $V_0^2\,\delta k$ where Eq. (3) has $V_0\,\delta B$. The two differ because $B_i=k_iV_i$ changes when the minimum moves at fixed curvature.

To bound the effect of this difference, define

$$
X=\frac{h}{\sqrt3}\,B\,\delta V,\qquad Y=\frac{h^2}{\sqrt{20}}\,V_0\,\delta B,\qquad \eta=\sqrt{\frac{3}{20}}\;h.
$$

Then $\Delta_{\mathrm{lead}}$ is the length of the vector $(X,Y)$, and $\Delta_{\mathrm{lin}}$ is the length of $(X,\,Y-\eta X)$. The triangle inequality gives

$$
|\Delta_{\mathrm{lin}}-\Delta_{\mathrm{lead}}|\le\eta\,|X|\le\eta\,\Delta_{\mathrm{lead}}. \tag{11}
$$

For parabolas with small errors, Eq. (3) therefore holds to a relative accuracy $\eta$, whatever the ratio of $v$ to $b$. The same number marks the crossover between the two kinds of error: the terms of Eq. (3) are equal when $|v|=\eta|b|$.

Inserting Eq. (6) into Eq. (10) expresses the gauge through the parameters of the core:

$$
\Delta_{\mathrm{lin}}=\frac{h}{\sqrt3}\,BV_0\,\varepsilon\,\sqrt{(r-1)^2+\eta^2}. \tag{12}
$$

At fixed $V_0$, $B$ and $\varepsilon$, the gauge is smallest when the core is frozen at the centre of the window. Its square doubles when $|r-1|=\eta$, and for $|r-1|\gg\eta$ it grows in proportion to $|r-1|$. The error of transferring the frozen core is then the product of its strength $\varepsilon$ and the distance over which it is transferred.

### The rescaled gauge

Multiply all volumes by a positive factor $\mu$ and all energies by a positive factor $\nu$. Then $V_0$ becomes $\mu V_0$ and $B$ becomes $\nu B/\mu$, while $v$ and $b$ are unchanged. By Eq. (1), Δ is multiplied by $\nu$, and so is $BV_0$. The ratio $\Delta/(BV_0)$ is thus invariant under both scalings, for curves of any shape. For parabolas, Eq. (8) gives it as a function of $v$, $b$ and $h$.

Two crystals with parabolic curves, the same relative errors and the same $h$ consequently have gauges in the ratio of their products $BV_0$. We remove this factor and restore the unit of energy by defining

$$
\Delta_1=\Delta\,\frac{V_sB_s}{V_0B}, \tag{13}
$$

with the conventional standard values $V_s$ = 30 Å³ and $B_s$ = 100 GPa. The rescaled gauge $\Delta_1$ is the value Δ would take if the same pair of curves were scaled to volume $V_s$ and modulus $B_s$.

### Numbers for a model of silicon

Take as given inputs $V_0$ = 20.4 Å³ per atom, $B$ = 89 GPa and $h$ = 0.06. The energy scale is $BV_0$ = 11.3 eV per atom, and $\Delta_1/\Delta$ = 1.65. The coefficients in Eq. (9) are $h/\sqrt3$ = 0.0346 and $h^2/\sqrt{20}$ = 0.000805, and $\eta$ = 0.0232.

A rigid displacement by 1% of $V_0$ gives Δ = 3.93 meV per atom. A modulus error of 1% at a common minimum gives 0.0912 meV per atom, smaller by the factor $1/\eta$ = 43.0. Conversely, a tolerance of 1 meV per atom admits a rigid displacement of 0.255% or a modulus error of 9.76 GPa.

The bulk modulus of a cubic crystal is $(C_{11}+2C_{12})/3$. The compiled values for silicon, $C_{11}$ = 165.64 GPa and $C_{12}$ = 63.94 GPa (Oses 2018), give 97.8 GPa. Consider two parabolas with a common minimum at $V_0$, one with this modulus and one with 89 GPa. Their moduli differ by 9.9% of the smaller one, yet Δ = 0.906 meV per atom lies within the tolerance.

For the frozen core we assume $\varepsilon$ = 0.02 and the five reference ratios below, so the results belong to the model. The columns follow from Eqs. (6), (8), (3) and (13), with energies in meV per atom.

| $r$ | $v$ (%) | $b$ (%) | $\Delta$ | $\Delta_{\mathrm{lead}}$ | $\Delta_1$ |
|---|---|---|---|---|---|
| 0.975 | -0.05 | 1.95 | 0.2680 | 0.2649 | 0.443 |
| 1 | 0 | 2.00 | 0.1824 | 0.1824 | 0.301 |
| 1.025 | 0.05 | 2.05 | 0.2680 | 0.2711 | 0.443 |
| 1.5 | 1.00 | 3.00 | 3.930 | 3.935 | 6.49 |
| 2 | 2.00 | 4.00 | 7.853 | 7.860 | 13.0 |

The ratio $\rho$ is largest in the last row, where it is 5.2 × 10⁻⁵, and in every row Δ differs from $\Delta_{\mathrm{lead}}$ by less than the fraction $\eta$. The first and third rows lie near the crossover. Moving the reference from $r$ = 1 to $r$ = 2 raises Δ by a factor of 43.0 at unchanged $\varepsilon$.

### Comparison with anharmonic curves

A smooth curve with its minimum at $V_*$ and modulus $B_*$ can be written as

$$
E=B_*V_*\,f\!\left(\frac{V}{V_*}-1\right),\qquad
f(z)=\frac{z^2}{2}-\frac{1+B'}{6}\,z^3+\frac{c}{24}\,z^4+\dots
$$

Here $B'$ is the derivative of $VE''(V)$ with respect to pressure at the minimum, and $c$ is a dimensionless quartic coefficient. A parabola has $B'=-1$ and $c=0$.

Vary $V_*$, $B_*$ and the shape $f$ to first order about $V_0$ and $B$, at fixed $V$. The prefactor changes by the fraction $b+v$, and the argument changes by $-(1+x)v$. Hence

$$
\frac{E_2-E_1}{BV_0}=(b+v)f-v(1+x)f'+\delta f=-v\,x+\frac{b+B'v}{2}\,x^2+a_3x^3+\dots,
$$

$$
a_3=\frac{(1+B')(2v-b)-cv-\delta B'}{6}.
$$

In the mean square, the $h^4$ term comes from the square of the quadratic term and from the product of the linear and cubic terms. Its coefficient is $(b+B'v)^2/20-2va_3/5$. Collecting powers of the errors gives

$$
\left(\frac{\Delta}{BV_0}\right)^2=\frac{v^2h^2}{3}+\left(\frac{b^2}{20}+\gamma\,vb+\sigma v^2+\frac{v\,\delta B'}{15}\right)h^4+O(h^6), \tag{14}
$$

$$
\gamma=\frac{5B'+2}{30},\qquad \sigma=\frac{B'^2}{20}+\frac{c-2(1+B')}{15}.
$$

For two parabolas $\gamma=-1/10$, $\sigma=1/20$ and $\delta B'=0$, and Eq. (10) is recovered.

Every $h^4$ term that Eq. (14) adds to Eq. (3) contains $v$. With the energy difference taken to first order in the errors, the leading term of Δ at small $h$ is therefore $hB|\delta V|/\sqrt3$ if $v\neq0$, and $h^2V_0|\delta B|/\sqrt{20}$ if $v=0$ and $b\ne0$. These are the model's results (9), now independent of the anharmonic coefficients.

When both errors are present and the two curves have the same shape $f$, the $v^2h^4$ term and the $h^6$ terms are of order $h^2$ relative to $\Delta_{\mathrm{lead}}^2$. For the mixed term, the inequality $X^2+Y^2\ge2|XY|$ gives

$$
\frac{(BV_0)^2\,|\gamma\,vb|\,h^4}{\Delta_{\mathrm{lead}}^2}\le\sqrt{15}\,|\gamma|\,h, \tag{15}
$$

with equality at the crossover $|v|=\eta|b|$.

As a numerical case, assume the second-order Birch–Murnaghan shape

$$
f(z)=\frac98\left[(1+z)^{-2/3}-1\right]^2,
$$

which has $B'=4$, $c=235/9$ and $\gamma=11/15$. The bound (15) is then 17% of $\Delta_{\mathrm{lead}}^2$, or to first order 8.5% of $\Delta_{\mathrm{lead}}$. Give two such curves the same $V_i$ and $B_i$ as the parabolas of the first table. Numerical integration of Eq. (1) then compares with the series (14) as follows, with energies in meV per atom.

| $r$ | Δ from Eq. (1) | Δ from Eq. (14) | $\Delta/\Delta_{\mathrm{lead}}-1$ from Eq. (1), in % |
|---|---|---|---|
| 0.975 | 0.2440 | 0.2430 | -7.9 |
| 1 | 0.1841 | 0.1824 | 0.9 |
| 1.025 | 0.2959 | 0.2946 | 9.2 |
| 1.5 | 4.023 | 4.020 | 2.2 |
| 2 | 8.008 | 8.000 | 1.9 |

The departures from Eq. (3) are largest in the two rows near the crossover. There they have the sign of $vb$, opposite to the departures of the parabolas, because $\gamma$ has changed sign. For smooth curves of a common shape and to first order in the errors, Eq. (3) thus gives Δ with a relative correction of order $h$, which falls to order $h^2$ when either $v$ or $b$ vanishes.